\section{Spin--orbit coupling at a glancing intersection of order $n$}

\subsection{The result and the assumption}

Two electronic states depend on a planar nuclear displacement with polar coordinates $(\rho,\phi)$ and mass $M$. In a real basis $|1\rangle,|2\rangle$ that does not depend on the displacement, and apart from a potential common to both states, let
\begin{equation}
H_0=a\rho^n\left[\cos(n\phi)\,\sigma_z+\sin(n\phi)\,\sigma_x\right],\qquad a>0 ,
\label{eq:h0}
\end{equation}
with $n$ a positive integer. The gap is $2a\rho^n$. For $n>1$ both coefficients have zero gradient at $\rho=0$, so the branching vectors $\mathbf g$ and $\mathbf h$ vanish there. The eigenvectors are
\begin{equation}
v_+=\begin{pmatrix}\cos(n\phi/2)\\ \sin(n\phi/2)\end{pmatrix},\qquad
v_-=\begin{pmatrix}-\sin(n\phi/2)\\ \cos(n\phi/2)\end{pmatrix}.
\label{eq:real}
\end{equation}
The coupling $\mathbf d=\langle v_-|\nabla v_+\rangle$ is therefore azimuthal, with $d_\phi=n/(2\rho)$. Its circulation is $n\pi$, and $v_+$ returns multiplied by $(-1)^n$. The diagonal correction is
\begin{equation}
D_0=\frac{\hbar^2}{2M}|\mathbf d|^2=\frac{n^2\hbar^2}{8M\rho^2}.
\label{eq:d0}
\end{equation}

The assumption examined here is that $H_0$ is real. It enters at Eq.~\eqref{eq:real}: without a $\sigma_y$ term, the eigenvectors depend on $\phi$ alone.

For a $\Delta$ state of a linear molecule, $|1\rangle$ and $|2\rangle$ combine to $(|1\rangle\pm i|2\rangle)/\sqrt2$ with $\Lambda=\pm2$. Rotating a bent nuclear frame by $\beta$ multiplies the matrix element between $\Lambda=+2$ and $\Lambda=-2$ by $e^{-4i\beta}$. If this element is analytic in the Cartesian displacements, its lowest allowed term is proportional to $\rho^4e^{-4i\phi}$. With a nonzero coefficient, this gives $n=4$.

Spin--orbit coupling of the form $AL_zS_z$, with angular momenta in units of $\hbar$, distinguishes the two signs of $\Lambda$. At fixed spin projection $\Sigma$ on the axis of the linear molecule it adds
\begin{equation}
H=H_0+\zeta\sigma_y,\qquad \zeta=2\Sigma A .
\label{eq:h}
\end{equation}
The premises are a constant $A$, no coupling between different $\Sigma$, and no coupling to other electronic states. For $\Sigma=0$ the intersection survives. For $\zeta\neq0$ it is replaced by a gap $2|\zeta|$ at $\rho=0$.

\subsection{The correction}

In the basis $(|1\rangle\pm i|2\rangle)/\sqrt2$ the Hamiltonian becomes
\begin{equation}
H=\begin{pmatrix}\zeta & a\rho^n e^{-in\phi}\\ a\rho^n e^{in\phi} & -\zeta\end{pmatrix}.
\end{equation}
Define
\begin{equation}
\eta=\frac{\zeta}{a\rho^n},\qquad
\cos\alpha=\frac{\eta}{\sqrt{1+\eta^2}},\qquad
\sin\alpha=\frac{1}{\sqrt{1+\eta^2}} .
\end{equation}
The energies are $\pm a\rho^n\sqrt{1+\eta^2}$, with single-valued eigenvectors
\begin{equation}
u_+=\begin{pmatrix}\cos(\alpha/2)\\ e^{in\phi}\sin(\alpha/2)\end{pmatrix},\qquad
u_-=i\begin{pmatrix}-\sin(\alpha/2)\\ e^{in\phi}\cos(\alpha/2)\end{pmatrix}.
\end{equation}
Since $\partial\alpha/\partial\rho=(n/\rho)\sin\alpha\cos\alpha$, the coupling $\mathbf d=\langle u_-|\nabla u_+\rangle$ has the components
\begin{equation}
d_\phi=\frac{n}{2\rho}\sin\alpha,\qquad
d_\rho=-\frac{i n}{2\rho}\sin\alpha\cos\alpha .
\label{eq:dcomp}
\end{equation}

The diagonal correction is now the gauge-invariant expression $(\hbar^2/2M)\left(\langle\nabla u_+|\nabla u_+\rangle-|\langle u_+|\nabla u_+\rangle|^2\right)$. In a two-state space it equals $(\hbar^2/2M)|\mathbf d|^2$, so
\begin{equation}
D=\frac{n^2\hbar^2}{8M\rho^2}\left(1-\cos^4\alpha\right)
=D_0\left[1-\eta^4+O(\eta^6)\right].
\label{eq:d}
\end{equation}
The terms in $\eta^2$ cancel: the azimuthal part loses what the radial part gains. The gap and the circulation change at second order:
\begin{equation}
2a\rho^n\left(1+\tfrac12\eta^2+\dots\right),\qquad
\oint d_\phi\,\rho\,d\phi=n\pi\sin\alpha=n\pi\left(1-\tfrac12\eta^2+\dots\right).
\end{equation}

The geometric phase changes at first order. For one counterclockwise loop at fixed $\rho$,
\begin{equation}
\gamma_+=i\oint\langle u_+|\partial_\phi u_+\rangle\,d\phi
=-n\pi(1-\cos\alpha)=-n\pi+n\pi\eta+O(\eta^3).
\label{eq:gamma}
\end{equation}
At $\zeta=0$ the phase factor is $(-1)^n$, which is $+1$ for $n=4$. With $\zeta\ne0$ it is complex in general, and reversing $\Sigma$ reverses the correction.

These expansions require $|\eta|<1$, that is, $\rho>(|\zeta|/a)^{1/n}$. Towards the origin Eq.~\eqref{eq:d} gives
\begin{equation}
D\to\frac{n^2\hbar^2a^2}{4M\zeta^2}\,\rho^{2n-2},
\end{equation}
so the divergence of $D_0$ is removed. For $n>1$, $D$ vanishes at both ends of the radial range and has a single maximum between them. With $q=\cos^2\alpha$, the condition $\partial D/\partial\rho=0$ reduces to $2nq^2=1+q$, whence
\begin{equation}
q=\frac{1+\sqrt{1+8n}}{4n},\qquad
\rho_{\rm m}=\left(\frac{|\zeta|}{a}\right)^{1/n}\left(\frac{1-q}{q}\right)^{1/(2n)} .
\label{eq:max}
\end{equation}

\subsection{Size in a linear $\Delta$ state}

Consider a model of linear FeH$_2$ in an isolated $\Delta$ state, so that $n=4$. Let $\rho$ be the transverse displacement of Fe from the midpoint of the two H atoms, which move together. Then $M=m_{\rm H}m_{\rm Fe}/(m_{\rm H}+m_{\rm Fe}/2)$. With $m_{\rm H}=$ 1.008 amu and $m_{\rm Fe}=$ 55.845 amu, this gives $M=$ 1.95 amu.

The electronic parameters are assumed: $a=$ 300 meV\,\AA$^{-4}$ and $A=$ 10 meV. For $\Sigma=1$ they give $\zeta=$ 20.0 meV, and $\eta=1$ at $\rho=$ 0.508 \AA.

At a chosen bending displacement of 0.9 \AA, $\eta=$ 0.102. The unperturbed diagonal correction there is $D_0=$ 5.30 meV. The changes caused by $\zeta$ are as follows.

\begin{center}
\begin{tabular}{lll}
Quantity & First correction & Closed form\\
\hline
Gap & 0.516\,\% & 0.515\,\%\\
Circulation of $d_\phi$ & −0.516\,\% & −0.512\,\%\\
Diagonal correction & −0.0107\,\% & −0.0104\,\%\\
Geometric phase & 1.28 rad & 1.27 rad
\end{tabular}
\end{center}

The phase thus moves by 1.27 rad, while the diagonal correction changes by −0.0104\,\%.

Near the linear geometry the diagonal correction changes strongly. Let the common potential be harmonic, with an assumed bending quantum $\hbar\omega=$ 40 meV. The root-mean-square radius of its two-dimensional ground state is
\begin{equation}
\rho_0=\sqrt{\frac{\hbar}{M\omega}},
\end{equation}
or 0.232 \AA. Here $\eta=$ 23.1, so the closed forms replace the expansions. Equation~\eqref{eq:d0} would give $D_0=2\hbar\omega=$ 80.0 meV, whereas Eq.~\eqref{eq:d} gives $D=$ 0.299 meV. The circulation falls from $4\pi$ to 0.543 rad.

By Eq.~\eqref{eq:max}, the largest diagonal correction in this model is 12.6 meV, at $\rho_{\rm m}=$ 0.529 \AA. For the $\Sigma=1$ component, the real-Hamiltonian result therefore describes the diagonal correction well at the larger displacement and fails at the zero-point radius.